# Lower-envelope phase diagram of GaAs(001) reconstructions from slab energies: a program that tests the result

```python
"""Lower-envelope phase diagram of GaAs(001) reconstructions.

Result under test: with u = mu_As - E_As(bulk), each slab gives the line
    omega(u) = a - x*u     (eV per 1x1 surface cell)
    x = (N_As - N_Ga)/cells
    a = (E - N_Ga*E_GaAs - (N_As - N_Ga)*E_As)/cells
and the stable phase is the lowest line for E_GaAs-E_Ga-E_As <= u <= 0.
All slabs share one passivated back face, so only differences have meaning.
Slab energies are round illustrative inputs; bulk energies are rough values.
Energies are in eV, counted from isolated atoms and pseudo-hydrogens.
"""
import numpy as np
from scipy.constants import k, e
from scipy.integrate import quad
from scipy.optimize import linprog
from scipy.special import gammaln

E_GA, E_AS, E_PAIR = -2.8, -3.0, -6.5
U_LO, U_HI = E_PAIR - E_GA - E_AS, 0.0
LATTICE_NM = 0.565
CELLS = 8
BASE_GA, BASE_AS = 24, 24      # three full bilayers, uppermost layer is As

# name: layers (Ga, As) above the base, dimers (AsAs, GaGa, GaAs), energy
MODELS = {
    "b2(4x2)": ([(8, 0), (0, 6), (4, 0)], (0, 3, 0), -237.4),
    "a(2x4)": ([(8, 0), (0, 4)], (2, 2, 0), -218.7),
    "a2(2x4)": ([(6, 0), (0, 2)], (2, 2, 0), -206.0),
    "b(2x4)": ([(8, 0), (0, 6)], (3, 0, 0), -225.8),
    "b2(2x4)": ([(6, 0), (0, 4)], (3, 0, 0), -213.0),
    "c(4x4)GaAs": ([(3, 3)], (0, 0, 3), -199.7),
    "c(4x4)AsAs": ([(0, 6)], (3, 0, 0), -199.2),
}
names = list(MODELS)
n_ga = np.array([BASE_GA + sum(g for g, _ in MODELS[m][0]) for m in names])
n_as = np.array([BASE_AS + sum(s for _, s in MODELS[m][0]) for m in names])
energy = np.array([MODELS[m][2] for m in names])
cells = np.full(len(names), CELLS)


def slab_lines(en, ga, ars, ncell):
    """Intercepts a and As excesses x per 1x1 cell."""
    excess = ars - ga
    return (en - ga * E_PAIR - excess * E_AS) / ncell, excess / ncell


def lower_envelope(a, x, lo=U_LO, hi=U_HI):
    """Return [(phase index, first u, last u)] from Ga-rich to As-rich."""
    stack, starts = [], []
    for i in np.lexsort((a, x)):
        if stack and x[i] == x[stack[-1]]:
            continue
        start = -np.inf
        while stack:
            top = stack[-1]
            start = (a[i] - a[top]) / (x[i] - x[top])
            if start > starts[-1]:
                break
            stack.pop()
            starts.pop()
        stack.append(i)
        starts.append(start)
    ends = starts[1:] + [np.inf]
    return [(i, max(s, lo), min(t, hi)) for i, s, t in
            zip(stack, starts, ends) if min(t, hi) - max(s, lo) > 1e-12]


def direct_omega(u, en, ga, ars, ncell):
    """Grand energy from its definition, with both chemical potentials."""
    mu_as = E_AS + u
    mu_ga = E_PAIR - mu_as
    return (en - ga * mu_ga - ars * mu_as) / ncell


# Electron counting for every structural model
def electron_balance(layers, dimers):
    asas, gaga, gaas = dimers
    electrons = 2 * CELLS * 5 / 4
    as_orbitals, below_is_as, bonds = 2 * CELLS, True, 0
    for ga, ars in layers:
        down = 2 * (ga + ars)
        electrons += 3 * ga + 5 * ars
        bonds += down
        if below_is_as:
            as_orbitals -= down
        as_orbitals += 2 * ars
        below_is_as = ars > 0
    lone_pairs = as_orbitals - 2 * asas - gaas
    return electrons - 2 * (bonds + asas + gaga + gaas + lone_pairs)


for m in names:
    assert electron_balance(MODELS[m][0], MODELS[m][1]) == 0, m
# The count must notice a wrong structure (one As atom missing)
assert electron_balance([(6, 0), (0, 3)], (3, 0, 0)) != 0

# Envelope against brute-force minimization for random sets of slabs
rng = np.random.default_rng(4)
most_phases = 0
for _ in range(300):
    nc = rng.choice([4, 8, 16], size=12)
    ga = rng.integers(20, 40, size=12)
    ars = ga + rng.integers(-8, 9, size=12)
    en = ga * E_PAIR + (ars - ga) * E_AS + nc * rng.uniform(0, 0.6, 12)
    segs = lower_envelope(*slab_lines(en, ga, ars, nc))
    most_phases = max(most_phases, len(segs))
    assert abs(sum(t - s for _, s, t in segs) - (U_HI - U_LO)) < 1e-9
    for i, s, t in segs:
        for u in np.linspace(s, t, 7):
            om = direct_omega(u, en, ga, ars, nc)
            assert om[i] <= om.min() + 1e-9
assert most_phases >= 3

# The example
a, x = slab_lines(energy, n_ga, n_as, cells)
segments = lower_envelope(a, x)
stable = [i for i, _, _ in segments]
crossings = [s for _, s, _ in segments[1:]]
assert np.all(np.diff(x[stable]) > 0)

# Closed system: minimize total energy at fixed atom numbers.
# Multipliers of the atom-number constraints are chemical potentials.
excess = n_as - n_ga
levels = excess[stable]
totals = ([levels[0] - 1.0] + list((levels[1:] + levels[:-1]) / 2)
          + [levels[-1] + 1.0])
expected_u = [U_LO] + crossings + [U_HI]
cost = np.concatenate([energy, [E_PAIR, E_GA, E_AS]])
balance = np.array([np.concatenate([n_ga, [1, 1, 0]]),
                    np.concatenate([n_as, [1, 0, 1]]),
                    np.concatenate([np.ones(len(names)), [0, 0, 0]])])
closed_u = []
for total, want in zip(totals, expected_u):
    sol = linprog(cost, A_eq=balance, b_eq=[200, 200 + total, 1],
                  bounds=(0, None), method="highs")
    assert sol.status == 0
    mu_ga, mu_as = sol.eqlin.marginals[:2]
    assert abs(mu_ga + mu_as - E_PAIR) < 1e-7
    assert abs(mu_as - E_AS - want) < 1e-7
    used = set(np.flatnonzero(sol.x[:len(names)] > 1e-8))
    assert used <= set(stable)
    closed_u.append(mu_as - E_AS)

# One more bilayer and a back face without its Ga layer: same diagram
other = lower_envelope(*slab_lines(energy + 8 * E_PAIR + 40.0,
                                   n_ga + 8 - 8, n_as + 8, cells))
assert [i for i, _, _ in other] == stable
assert np.allclose([s for _, s, _ in other[1:]], crossings, atol=1e-9)

# Margins of rejected phases, tested by lowering their slab energies
nodes = [U_LO] + crossings + [U_HI]
gaps = np.array([direct_omega(u, energy, n_ga, n_as, cells)
                 - direct_omega(u, energy, n_ga, n_as, cells).min()
                 for u in nodes])
margin = CELLS * gaps.min(axis=0)
for i in range(len(names)):
    if i in stable:
        continue
    for change, appears in ((-0.002, False), (0.002, True)):
        trial = energy.copy()
        trial[i] -= margin[i] + change
        found = lower_envelope(*slab_lines(trial, n_ga, n_as, cells))
        assert (i in [j for j, _, _ in found]) == appears

# Boundary shift caused by an error in the As-richer slab
SLAB_ERROR = 0.1
steps = np.diff(levels)
error_shift = SLAB_ERROR / steps
for j, shift in enumerate(error_shift):
    trial = energy.copy()
    trial[stable[j + 1]] += SLAB_ERROR
    found = lower_envelope(*slab_lines(trial, n_ga, n_as, cells))
    place = [i for i, _, _ in found].index(stable[j + 1])
    assert abs(found[place][1] - crossings[j] - shift) < 1e-9

# Vapour relation from the free energy of N ideal-gas molecules
T = 850.0
kT = k * T / e


def gas_mu(n):
    """Chemical potential at fixed volume, up to an n-independent term."""
    return kT * (gammaln(n + 2) - gammaln(n + 1))


assert abs(gas_mu(1e6) - gas_mu(1e4) - kT * np.log(100)) < 1e-4 * kT * 2
decade = 0.5 * kT * np.log(10)


# Finite-temperature terms left out of the static diagram (rough inputs)
def debye_free_energy(theta):
    """Vibrational free energy per atom, zero-point part included."""
    f = quad(lambda y: y**2 * np.log(2 * np.sinh(y * theta / (2 * T))),
             0, 1)[0]
    return 9 * kT * f


TH_GAAS, TH_GA, TH_AS = 350.0, 320.0, 280.0
SOFTENING, SOFT_ATOMS = 0.10, 8
LATENT, T_MELT = 0.06, 300.0
vib_bound = (2 * debye_free_energy(TH_GAAS) - debye_free_energy(TH_GA)
             - debye_free_energy(TH_AS))
classical = 3 * kT * np.log(TH_GAAS**2 / (TH_GA * TH_AS))
assert abs(vib_bound / classical - 1) < 0.03
melt_bound = LATENT * (T / T_MELT - 1)
soft = SOFT_ATOMS * (debye_free_energy(TH_GAAS * (1 - SOFTENING))
                     - debye_free_energy(TH_GAAS))
config = kT * np.log(2)
hot_lo = U_LO + vib_bound + melt_bound

area = CELLS * LATTICE_NM**2 / 2
ref = names.index("b2(2x4)")
print(f"Bulk energies Ga, As, GaAs: {E_GA}, {E_AS}, {E_PAIR} eV")
print(f"Window of u: {U_LO:.3f} to {U_HI:.3f} eV")
print(f"Lattice constant {LATTICE_NM} nm; slab area {area:.4f} nm2")
print("Slab: N_Ga, N_As, E (eV), x per cell, a - a[b2(2x4)] (eV/cell)")
for i, m in enumerate(names):
    print(f"  {m}: {n_ga[i]}, {n_as[i]}, {energy[i]:.1f}, {x[i]:.3f}, "
          f"{a[i] - a[ref]:.4f}")
print("Stable phases and their intervals of u (eV)")
for i, s, t in segments:
    print(f"  {names[i]}: {s:.4f} to {t:.4f}")
full = lower_envelope(a, x, -np.inf, np.inf)
print("Unclipped envelope: first u of each phase (eV)")
for i, s, _ in full:
    print(f"  {names[i]}: {s:.4f}")
print("Closed-system test: total slab As excess, u (eV)")
for total, u in zip(totals, closed_u):
    print(f"  {total:.1f}, {u:.4f}")
print("Margin of rejected phases (eV per 8-cell slab)")
for i, m in enumerate(names):
    if i not in stable:
        print(f"  {m}: {margin[i]:.4f}")
print("Energy relative to b2(2x4) at u = low end, middle, 0 (eV/nm2)")
for i, m in enumerate(names):
    vals = []
    for u in (U_LO, U_LO / 2, U_HI):
        om = direct_omega(u, energy, n_ga, n_as, cells)
        vals.append(f"{(om[i] - om[ref]) * CELLS / area:.3f}")
    print(f"  {m}: " + ", ".join(vals))
print(f"T = {T:.0f} K, kT = {kT:.4f} eV; u per As2 decade {decade:.4f} eV")
print("Boundary u (eV), As2 p/p_sat, shifts (eV): error, soft, config")
for j, u in enumerate(crossings):
    print(f"  {u:.4f}, {np.exp(2 * u / kT):.2e}, {error_shift[j]:.4f}, "
          f"{abs(soft) / steps[j]:.4f}, {config / steps[j]:.4f}")
print(f"Assumed slab error {SLAB_ERROR} eV; softening {SOFTENING:.0%} "
      f"of {SOFT_ATOMS} atoms: {soft:.4f} eV; kT ln2 {config:.4f} eV")
print(f"Debye T of GaAs, Ga, As: {TH_GAAS:.0f}, {TH_GA:.0f}, {TH_AS:.0f} K")
print(f"Ga latent heat {LATENT} eV/atom, melting point {T_MELT:.0f} K")
print(f"Rise of Ga-rich bound: phonons {vib_bound:.4f}, "
      f"melting {melt_bound:.4f} eV")
print(f"Ga-rich bound at T: {hot_lo:.4f} eV; width left to "
      f"{names[stable[0]]}: {crossings[0] - hot_lo:.4f} eV")
print("all assertions hold")
```

Running it gives:

```
Bulk energies Ga, As, GaAs: -2.8, -3.0, -6.5 eV
Window of u: -0.700 to 0.000 eV
Lattice constant 0.565 nm; slab area 1.2769 nm2
Slab: N_Ga, N_As, E (eV), x per cell, a - a[b2(2x4)] (eV/cell)
  b2(4x2): 36, 30, -237.4, -0.750, 0.3250
  a(2x4): 32, 28, -218.7, -0.500, 0.1625
  a2(2x4): 30, 26, -206.0, -0.500, 0.1250
  b(2x4): 32, 30, -225.8, -0.250, 0.0250
  b2(2x4): 30, 28, -213.0, -0.250, 0.0000
  c(4x4)GaAs: 27, 27, -199.7, 0.000, -0.0250
  c(4x4)AsAs: 24, 30, -199.2, 0.750, -0.1500
Stable phases and their intervals of u (eV)
  a2(2x4): -0.7000 to -0.5000
  b2(2x4): -0.5000 to -0.1500
  c(4x4)AsAs: -0.1500 to 0.0000
Unclipped envelope: first u of each phase (eV)
  b2(4x2): -inf
  a2(2x4): -0.8000
  b2(2x4): -0.5000
  c(4x4)AsAs: -0.1500
Closed-system test: total slab As excess, u (eV)
  -5.0, -0.7000
  -3.0, -0.5000
  2.0, -0.1500
  7.0, 0.0000
Margin of rejected phases (eV per 8-cell slab)
  b2(4x2): 0.2000
  a(2x4): 0.3000
  b(2x4): 0.2000
  c(4x4)GaAs: 0.1000
Energy relative to b2(2x4) at u = low end, middle, 0 (eV/nm2)
  b2(4x2): -0.157, 0.940, 2.036
  a(2x4): -0.078, 0.470, 1.018
  a2(2x4): -0.313, 0.235, 0.783
  b(2x4): 0.157, 0.157, 0.157
  b2(2x4): 0.000, 0.000, 0.000
  c(4x4)GaAs: 0.940, 0.392, -0.157
  c(4x4)AsAs: 3.446, 1.253, -0.940
T = 850 K, kT = 0.0732 eV; u per As2 decade 0.0843 eV
Boundary u (eV), As2 p/p_sat, shifts (eV): error, soft, config
  -0.5000, 1.18e-06, 0.0500, 0.0933, 0.0254
  -0.1500, 1.66e-02, 0.0125, 0.0233, 0.0063
Assumed slab error 0.1 eV; softening 10% of 8 atoms: -0.1866 eV; kT ln2 0.0508 eV
Debye T of GaAs, Ga, As: 350, 320, 280 K
Ga latent heat 0.06 eV/atom, melting point 300 K
Rise of Ga-rich bound: phonons 0.0692, melting 0.1100 eV
Ga-rich bound at T: -0.5208 eV; width left to a2(2x4): 0.0208 eV
all assertions hold
```
